**Poincaré gauge and PZW transformation: field potentials, a plane wave and one quantized mode**

The program tests that the gauge function $\chi=-\int_0^1\mathbf r\cdot\mathbf A(\lambda\mathbf r)\,d\lambda$, which enforces $\mathbf r\cdot\mathbf A'=0$, equals $-S/q$, where $S=\int\mathbf P\cdot\mathbf A\,d^3x$ is the PZW generator, $q$ the charge and $\mathbf P$ the polarization on the straight line from the origin to the charge. For polynomial potentials it asserts the expressions of the new potentials through $\mathbf E$ and $\mathbf B$, and at a sample point the covariance of the time-dependent Schrödinger equation. For a plane wave it compares the closed forms with finite differences of a numerically integrated $\chi$, and $S$ with a three-dimensional integral over a smeared $\mathbf P$. For an oscillator electron coupled to one quantized mode it asserts that the three lowest levels of the minimal-coupling and multipolar Hamiltonians agree within $10^{-6}$ eV. It also asserts that the levels change when the self-term or the magnetic part is left out. The output shows a full electric coupling of 9.526 eV in the plane-wave example, against 8.253 eV from the dipole term alone. Without the self-term the ground level of the quantized model falls by 0.184 eV, while its true shift is 0.002 eV.

## Numerical verification

```python
"""
Result under test: the gauge function that enforces r.A' = 0,
    chi(r,t) = - integral_0^1 r.A(lambda r,t) d lambda,
is minus the PZW generator per unit charge, S = integral P.A = -q chi, and the
transformed Hamiltonian is the multipolar one.
Symbols: A, phi potentials; E, B fields; q charge (electron: -1); P polarization
on the straight line from the origin to the charge; k, omega wave number and
frequency. Atomic units inside (4 pi eps0 = 1), eV and angstrom in the output.
"""
import itertools
import math
import numpy as np
import sympy as sp
from scipy.constants import physical_constants, angstrom
from scipy.linalg import eigh

HARTREE = physical_constants["Hartree energy in eV"][0]
BOHR = physical_constants["Bohr radius"][0] / angstrom
C_LIGHT = physical_constants["inverse fine-structure constant"][0]
q = -1

# ---------- general potentials, exact polynomial algebra ----------
x, y, z, t, lam = sp.symbols("x y z t lam", real=True)
R = sp.Matrix([x, y, z])
A = sp.Matrix([x*y*t + z**2, y*z - t*x**2 + t, x*z + y**2*t + 2*x])
phi = t + x*y - z*t + x**2*z


def grad(f):
    return sp.Matrix([sp.diff(f, s) for s in (x, y, z)])


def curl(v):
    return sp.Matrix([sp.diff(v[2], y) - sp.diff(v[1], z),
                      sp.diff(v[0], z) - sp.diff(v[2], x),
                      sp.diff(v[1], x) - sp.diff(v[0], y)])


def on_ray(f):
    return f.subs({x: lam*x, y: lam*y, z: lam*z}, simultaneous=True)


def ray_integral(f):
    return sp.integrate(sp.expand(f), (lam, 0, 1))


E = -grad(phi) - sp.diff(A, t)
B = curl(A)
chi = -ray_integral(R.dot(on_ray(A)))
A_gauge = A + grad(chi)
phi_gauge = phi - sp.diff(chi, t)
A_field = -(R.cross(on_ray(B)) * lam).applyfunc(ray_integral)
phi_field = phi.subs({x: 0, y: 0, z: 0}) - ray_integral(R.dot(on_ray(E)))
assert sp.expand(R.dot(A_gauge)) == 0
assert all(sp.expand(d) == 0 for d in (A_gauge - A_field))
assert sp.expand(phi_gauge - phi_field) == 0

# residual freedom: polynomial solutions of r.grad f = 0 are constants
powers = [p for p in itertools.product(range(4), repeat=3) if sum(p) <= 3]
coeffs = sp.symbols("c0:%d" % len(powers))
trial = sum(c * x**p[0] * y**p[1] * z**p[2] for c, p in zip(coeffs, powers))
equations = sp.Poly(sp.expand(R.dot(grad(trial))), x, y, z).coeffs()
solution = sp.solve(equations, coeffs, dict=True)[0]
assert trial.subs(solution).free_symbols == {coeffs[powers.index((0, 0, 0))]}


def schroedinger_residual(psi, vec, scal):
    """(i d/dt - H) psi with H = (p - q vec)^2/2 + q scal."""
    total = sp.I * sp.diff(psi, t) - q * scal * psi
    for s, a in zip((x, y, z), vec):
        first = -sp.I * sp.diff(psi, s) - q * a * psi
        total -= (-sp.I * sp.diff(first, s) - q * a * first) / 2
    return total


psi = (1 + x*y + sp.I*z*t) * sp.exp(-(x**2 + 2*y**2 + z**2) / 3)
phase = sp.exp(sp.I * q * chi)
point = {x: sp.Rational(2, 5), y: sp.Rational(-3, 10),
         z: sp.Rational(7, 10), t: sp.Rational(1, 2)}
old_side = complex((phase * schroedinger_residual(psi, A, phi)).subs(point).evalf(30))
new_side = complex(schroedinger_residual(phase * psi, A_field, phi_field)
                   .subs(point).evalf(30))
assert abs(old_side) > 1e-3
assert abs(old_side - new_side) < 1e-11

# ---------- plane wave A = z_hat (E0/omega) sin(k x - omega t) ----------
photon_eV, x_A, z_A, E0_eVA, tau = 1000.0, 1.5, 1.0, 10.0, 0.6
omega = photon_eV / HARTREE
k = omega / C_LIGHT
xe, ze = x_A / BOHR, z_A / BOHR
E0 = E0_eVA * BOHR / HARTREE
time = tau / omega
nodes, weights = np.polynomial.legendre.leggauss(30)
nodes, weights = (nodes + 1) / 2, weights / 2


def A_wave(xx, tt):
    return E0 / omega * np.sin(k * xx - omega * tt)


def chi_numeric(xx, zz, tt):
    return -zz * np.sum(weights * A_wave(nodes * xx, tt))


kx = k * xe
theta = kx - tau
C = (math.cos(tau) - math.cos(theta)) / kx
chi_closed = -ze * E0 / omega * C
Az_new = E0 / omega * (math.sin(theta) - C)
Ax_new = -ze / xe * Az_new
phi_new = -ze * E0 * (math.sin(theta) + math.sin(tau)) / kx
h, ht = 1e-3, 1e-4 / omega
Ax_fd = (chi_numeric(xe + h, ze, time) - chi_numeric(xe - h, ze, time)) / (2*h)
Az_fd = A_wave(xe, time) + (chi_numeric(xe, ze + h, time)
                            - chi_numeric(xe, ze - h, time)) / (2*h)
phi_fd = -(chi_numeric(xe, ze, time + ht) - chi_numeric(xe, ze, time - ht)) / (2*ht)
assert abs(chi_numeric(xe, ze, time) / chi_closed - 1) < 1e-10
assert abs(Ax_fd / Ax_new - 1) < 1e-5
assert abs(Az_fd / Az_new - 1) < 1e-5
assert abs(phi_fd / phi_new - 1) < 1e-5
assert abs(xe * Ax_fd + ze * Az_fd) < 1e-5 * abs(ze * Az_new)

# generator from a space integral over P, the line smeared by a Gaussian;
# smearing multiplies a plane wave by exp(-k^2 sigma^2/2)
sigma = 0.3 / BOHR
step = sigma / 1.5
gx = np.arange(-7*sigma, xe + 7*sigma, step)
gy = np.arange(-7*sigma, 7*sigma, step)
gz = np.arange(-7*sigma, ze + 7*sigma, step)
X, Y, Z = np.meshgrid(gx, gy, gz, indexing="ij")
P_z = np.zeros_like(X)
for node, weight in zip(nodes, weights):
    dist2 = (X - node*xe)**2 + Y**2 + (Z - node*ze)**2
    P_z += weight * q * ze * np.exp(-dist2 / (2*sigma**2))
P_z /= (2 * math.pi * sigma**2)**1.5
S_space = np.sum(P_z * A_wave(X, time)) * step**3
S_space /= math.exp(-(k * sigma)**2 / 2)
assert abs(S_space / (-q * chi_closed) - 1) < 1e-6


def electric_terms(kappa, count):
    """Multipole terms of -q z E0 int cos(lambda kappa - tau), in eV."""
    scale = -q * z_A * E0_eVA
    return [scale * kappa**n / math.factorial(n + 1)
            * math.cos(n * math.pi / 2 - tau) for n in range(count)]


coupling_eV = q * phi_new * HARTREE
partial = np.cumsum(electric_terms(kx, 20))
assert abs(partial[-1] - coupling_eV) < 1e-9
Az_leading = 0.5 * E0 / C_LIGHT * math.cos(tau) * xe
small = 1e-3
C_small = (math.cos(tau) - math.cos(small - tau)) / small
assert abs((math.sin(small - tau) - C_small)
           / (0.5 * small * math.cos(tau)) - 1) < 2e-3
dipole_errors = []
for energy in (10.0, 100.0, 1000.0):
    kap = energy / HARTREE / C_LIGHT * xe
    full = -q * z_A * E0_eVA * np.sum(weights * np.cos(nodes * kap - tau))
    dipole_errors.append((energy, 100 * (electric_terms(kap, 1)[0] / full - 1)))

# ---------- quantized standing-wave mode and an oscillator electron ----------
# A = z_hat Q eta cos(k x + delta); Q, PQ are the mode coordinate and momentum
trap_eV, volume_A3, delta = 10.0, 100.0, math.pi / 3
trap = trap_eV / HARTREE
eta = math.sqrt(8 * math.pi / (volume_A3 / BOHR**3))
n_el, n_ph = 12, 5


def ladder_operators(n, freq):
    low = np.diag(np.sqrt(np.arange(1, n)), 1)
    return ((low + low.T) / math.sqrt(2*freq),
            1j * math.sqrt(freq/2) * (low.T - low),
            np.diag(freq * (np.arange(n) + 0.5)))


pos, mom, h_el = ladder_operators(n_el, trap)
Q, PQ, h_ph = ladder_operators(n_ph, omega)
grid, vectors = np.linalg.eigh(pos)
one_el, one_ph = np.eye(n_el), np.eye(n_ph)


def of_x(values):
    return (vectors * values) @ vectors.T


def product(a, b, c):
    return np.kron(np.kron(a, b), c)


ray = np.outer(grid, nodes)
mode = of_x(eta * np.cos(k * grid + delta))
g_ray = of_x(eta * np.cos(k * ray + delta) @ weights)
J = of_x(eta * k * np.sin(k * ray + delta) @ (weights * nodes))
H0 = (product(h_el, one_el, one_ph) + product(one_el, h_el, one_ph)
      + product(one_el, one_el, h_ph))
H_minimal = (H0 - q * product(mode, mom, Q)
             + 0.5 * q**2 * product(mode @ mode, one_el, Q @ Q))
# multipolar form: A' = Q (z J, 0, -x J), built from the magnetic field only
electric = q * product(g_ray, pos, PQ)
self_term = 0.5 * q**2 * product(g_ray @ g_ray, pos @ pos, one_ph)
magnetic = (-q * (product((mom @ J + J @ mom) / 2, pos, Q)
                  - product(pos @ J, mom, Q))
            + 0.5 * q**2 * (product(J @ J, pos @ pos, Q @ Q)
                            + product(pos @ J @ J @ pos, one_el, Q @ Q)))


def lowest(H):
    values = eigh(H, eigvals_only=True, subset_by_index=[0, 2])
    return (values - trap - omega / 2) * HARTREE


lev_min = lowest(H_minimal)
lev_mul = lowest(H0 + electric + self_term + magnetic)
lev_noself = lowest(H0 + electric + magnetic)
lev_nomag = lowest(H0 + electric + self_term)
mismatch = np.max(np.abs(lev_min - lev_mul))
assert mismatch < 1e-6
assert np.max(np.abs(lev_noself - lev_min)) > 1e-2
assert np.max(np.abs(lev_nomag - lev_min)) > 1e-5

# ---------- output ----------
print("PLANE WAVE, one electron (q = -1)")
print(f"photon energy: {photon_eV:.0f} eV")
print(f"electron position x, z: {x_A:.1f}, {z_A:.1f} angstrom")
print(f"field amplitude (force on unit charge): {E0_eVA:.0f} eV/angstrom")
print(f"phase omega t: {tau:.1f} rad")
print(f"wave number k: {k / BOHR:.5f} 1/angstrom")
print(f"k x: {kx:.5f} (no unit)")
print(f"gauge phase q chi: {q * chi_closed:.6f} rad")
print(f"generator S from space integral over P: {S_space:.6f} rad")
print(f"Coulomb gauge q A_z: {q * A_wave(xe, time) / BOHR:.6f} hbar/angstrom")
print(f"Poincare gauge q A'_x: {q * Ax_new / BOHR:.6f} hbar/angstrom")
print(f"Poincare gauge q A'_z: {q * Az_new / BOHR:.6f} hbar/angstrom")
print(f"leading term q (B(0) x r)_z / 2: {q * Az_leading / BOHR:.6f} hbar/angstrom")
print(f"full electric coupling q phi': {coupling_eV:.4f} eV")
print(f"full electric coupling q phi': {coupling_eV / HARTREE:.5f} hartree")
for count, label in ((1, "dipole"), (2, "+ quadrupole"), (3, "+ octupole"),
                     (4, "+ next order")):
    print(f"partial sum, {label}: {partial[count - 1]:.4f} eV")
for energy, error in dipole_errors:
    print(f"error of dipole term at photon energy {energy:.0f} eV: {error:.3f} %")
print("QUANTIZED MODE, oscillator electron in the xz plane")
print(f"oscillator quantum: {trap_eV:.0f} eV; mode quantum: {photon_eV:.0f} eV")
print(f"normalization volume: {volume_A3:.0f} angstrom^3")
print(f"mode phase delta at the origin: {math.degrees(delta):.0f} degrees")
print(f"basis: {n_el} x {n_el} oscillator states, {n_ph} photon states")
print("levels relative to the uncoupled ground level, in eV:")
for name, lev in (("minimal coupling", lev_min), ("multipolar", lev_mul),
                  ("multipolar without self-term", lev_noself),
                  ("multipolar without magnetic part", lev_nomag)):
    print(f"  {name}: " + ", ".join(f"{v:.6f}" for v in lev))
print(f"largest minimal-multipolar difference: {mismatch:.1e} eV")
print("all assertions hold")
```

It prints:

```
PLANE WAVE, one electron (q = -1)
photon energy: 1000 eV
electron position x, z: 1.5, 1.0 angstrom
field amplitude (force on unit charge): 10 eV/angstrom
phase omega t: 0.6 rad
wave number k: 0.50677 1/angstrom
k x: 0.76016 (no unit)
gauge phase q chi: -0.002129 rad
generator S from space integral over P: 0.002129 rad
Coulomb gauge q A_z: -0.001595 hbar/angstrom
Poincare gauge q A'_x: 0.002483 hbar/angstrom
Poincare gauge q A'_z: -0.003724 hbar/angstrom
leading term q (B(0) x r)_z / 2: -0.003137 hbar/angstrom
full electric coupling q phi': 9.5259 eV
full electric coupling q phi': 0.35007 hartree
partial sum, dipole: 8.2534 eV
partial sum, + quadrupole: 10.3994 eV
partial sum, + octupole: 9.6046 eV
partial sum, + next order: 9.5012 eV
error of dipole term at photon energy 10 eV: -0.258 %
error of dipole term at photon energy 100 eV: -2.442 %
error of dipole term at photon energy 1000 eV: -13.359 %
QUANTIZED MODE, oscillator electron in the xz plane
oscillator quantum: 10 eV; mode quantum: 1000 eV
normalization volume: 100 angstrom^3
mode phase delta at the origin: 60 degrees
basis: 12 x 12 oscillator states, 5 photon states
levels relative to the uncoupled ground level, in eV:
  minimal coupling: 0.002010, 10.001969, 10.002559
  multipolar: 0.002010, 10.001969, 10.002559
  multipolar without self-term: -0.181671, 9.445944, 9.803838
  multipolar without magnetic part: 0.001891, 10.002005, 10.002097
largest minimal-multipolar difference: 5.6e-12 eV
all assertions hold
```
